\section*{Type-I to type-II crossover and monolayer parity in GaAs/AlAs superlattices}

\section*{Question}

I am trying to understand why GaAs/AlAs superlattices change from type I to type II when the GaAs layers are thinned. I have read that this happens near 3.5 nm of GaAs. My attempt was to put the GaAs $\Gamma$ electron in a hard-wall well and set its energy equal to the AlAs $X$ edge, about 0.16 eV above the GaAs conduction edge. With a mass of 0.067 this gives almost 6 nm.

What is missing? Does the AlAs thickness matter? And when the two levels meet, they should mix, but I am told that the mixing depends on whether a layer has an even or odd number of monolayers. Which layer, and why should one monolayer matter to a smooth envelope function?

\section*{Answer}

The hard walls are the main fault in your estimate. The barrier for the $\Gamma$ electron is high, but the electron is light and the well is narrow, so leakage into AlAs lowers its energy a great deal. The $X$ electron also has a confinement energy, which depends on the AlAs thickness. The parity effect comes from the rapidly varying Bloch function at $X$, which the envelope leaves out.

\subsection*{What has to be compared}

Take a (001) superlattice with $M$ monolayers of GaAs and $N$ of AlAs per period. One monolayer has thickness $a$, half the cubic lattice constant; as a model input I take $a=0.283$ nm. The thicknesses are $w=Ma$ for GaAs and $b=Na$ for AlAs, and the period is $d=w+b$.

The highest valence state is in GaAs in both regimes. If $E_g$ is the GaAs gap and $E_h$ the hole confinement energy, the transition energies without exciton binding are
\begin{align}
\hbar\omega_{\rm I}&=E_g+E_h+E_\Gamma, &
\hbar\omega_{\rm II}&=E_g+E_h+E_X .
\end{align}
Here both electron energies are measured from the GaAs $\Gamma$ edge. Subtraction removes $E_g+E_h$, so the sign of $D=E_\Gamma-E_X$ decides. For $D<0$ electron and hole are both in GaAs (type I); for $D>0$ the electron is in AlAs (type II).

I use these rounded model inputs:
\begin{itemize}
\item $\Gamma$ edges: 0 in GaAs, 1.00 eV in AlAs; masses 0.067 and 0.15.
\item $X_z$ edges: 0.46 eV in GaAs, 0.16 eV in AlAs; mass 1.1 along the growth axis $z$ in both.
\item $X_{x,y}$ edges: 0.46 eV in GaAs, 0.14 eV in AlAs; mass 0.22 along $z$ in both.
\end{itemize}
Masses are in units of the free-electron mass $m_0$. The 20 meV between the AlAs $X$ edges represents strain. These inputs are not derived here, and the AlAs $X$ edge is uncertain by tens of meV, so the crossover must be read with that in mind.

\subsection*{The confined levels}

In each valley the envelope $F$ obeys
\begin{equation}
-C\frac{d}{dz}\left(\frac{1}{m(z)}\frac{dF}{dz}\right)+U(z)F=EF,
\qquad C=\frac{\hbar^2}{2m_0}=0.0381\ \mathrm{eV\,nm^2}.
\end{equation}
$F$ is continuous. Integrating the equation over a vanishing interval around an interface shows that $F'/m$ is continuous too, because $U$ has only a finite step.

Consider a confining layer of thickness $\ell$ and mass $m_c$, separated by barriers of thickness $s$, mass $m_s$ and height $U_0$. With $\varepsilon$ measured from the bottom of the well,
\begin{equation}
k=\sqrt{m_c\varepsilon/C},\qquad
\kappa=\sqrt{m_s(U_0-\varepsilon)/C}.
\end{equation}
The lowest periodic envelope has no node and is even about the centre of every layer. It is therefore $A\cos kz$ in the well and $B\cosh\kappa z'$ in the barrier, each coordinate starting at its layer centre. At the interface,
\begin{align}
A\cos(k\ell/2)&=B\cosh(\kappa s/2),\\
-\frac{Ak}{m_c}\sin(k\ell/2)&=-\frac{B\kappa}{m_s}\sinh(\kappa s/2).
\end{align}
The right side of the second line is negative because the interface is approached from the negative-$z'$ side of the next barrier. Dividing the second line by the first gives
\begin{equation}
\frac{k}{m_c}\tan\frac{k\ell}{2}
=\frac{\kappa}{m_s}\tanh\frac{\kappa s}{2}.
\label{eq:level}
\end{equation}
The ground state is the root with $0<k\ell/2<\pi/2$. If the envelope changes sign from one period to the next, it is odd about the barrier centre; $\cosh$ and $\sinh$ change places and $\tanh$ becomes $\coth$.

For $U_0\to\infty$ the right side diverges, so $k\ell=\pi$: your hard-wall result. For finite $U_0$ the root has $k\ell<\pi$ and the energy is lower.

For $\Gamma$, GaAs is the well: $\ell=w$, $s=b$. For $X$, AlAs is the well: $\ell=b$, $s=w$, and the AlAs edge is added to $\varepsilon$.

\subsection*{Numbers at 3.5 nm of each material}

A numerical root search in Eq.~\eqref{eq:level} gives $E_\Gamma=173.8$ meV. You can verify the balance by hand:
\begin{align}
k&=\sqrt{\frac{0.067\times0.1738}{0.0381}}=0.553\ \mathrm{nm^{-1}},&
\frac{k}{0.067}\tan(1.75k)&\simeq12.0\ \mathrm{nm^{-1}},\\
\kappa&=\sqrt{\frac{0.15\times0.8262}{0.0381}}=1.80\ \mathrm{nm^{-1}},&
\frac{\kappa}{0.15}\tanh(1.75\kappa)&\simeq12.0\ \mathrm{nm^{-1}}.
\end{align}
For $X_z$ the root is $\varepsilon=19.5$ meV, hence
\begin{equation}
E_{X_z}=160+19.5=179.5\ \mathrm{meV},\qquad D=-5.7\ \mathrm{meV}.
\end{equation}
This structure is just on the type-I side. The $X_{x,y}$ level is at 206.6 meV: its edge is lower, but its light mass along $z$ costs more confinement energy.

Keeping the $X_z$ level but restoring hard walls for $\Gamma$ would require
\begin{equation}
w_{\rm hard}=\pi\sqrt{\frac{C}{0.067\,E_{X_z}}}
=\pi\sqrt{\frac{0.0381}{0.067\times0.1795}}=5.59\ \mathrm{nm}.
\end{equation}
The confinement of $X$ thus accounts for a small part of your discrepancy, and the finite AlAs barrier for most of it. The barrier acts in two ways. With the GaAs mass 0.067 kept in the barrier as well, penetration alone would put the crossover for 3.5 nm of AlAs at 3.99 nm. The heavier AlAs mass reduces $\kappa/m_s$ in Eq.~\eqref{eq:level}, lowers the level further, and brings the crossover to 3.41 nm.

\subsection*{Where the crossover lies}

Solving $E_\Gamma(w,b)=E_{X_z}(b,w)$ for $w$ at fixed $b$ gives:
\begin{center}
\begin{tabular}{cc}
AlAs thickness (nm) & critical GaAs thickness (nm)\\
1.5 & 2.56\\
2.5 & 3.18\\
3.5 & 3.41\\
5.0 & 3.56
\end{tabular}
\end{center}
Thinner GaAs than the critical value is type II. Thin AlAs raises the $X_z$ level. It also lowers the $\Gamma$ level, because $\tanh(\kappa b/2)$ on the right side of Eq.~\eqref{eq:level} falls below 1. Both changes mean that the $\Gamma$ level must be raised further, by thinner GaAs, before the two meet. For equal layers the crossover is at 3.40 nm, or 12.0 monolayers of each material.

The thick-AlAs limit has a twist. Both $X$ confinement energies vanish, leaving the lower $X_{x,y}$ edge as the ground level. With 3.5 nm of GaAs, $X_{x,y}$ falls below $X_z$ once AlAs exceeds 6.5 nm. The crossover for very thick AlAs then requires $E_\Gamma=140$ meV. At $w=14a=3.96$ nm the $\Gamma$ level is still about 148 meV, so this limiting crossover lies above 3.96 nm.

The band line-up matters as much as the thickness. For 3.5 nm of AlAs, moving its $X_z$ edge to 0.14 eV shifts the crossover to 3.74 nm; moving it to 0.18 eV gives 3.13 nm. That is about 0.015 nm per meV. With the inputs used here, ``near 3.5 nm'' is a fair description for AlAs layers of about 3 to 6 nm, not a universal constant.

Constant $\Gamma$ masses are another approximation. To estimate its effect, couple the conduction envelope $u$ to one valence envelope $v$:
\begin{align}
Eu&=E_cu-P\frac{dv}{dz}, &
Ev&=E_vv+P\frac{du}{dz}.
\end{align}
The second equation gives $v=Pu'/(E-E_v)$. Inserting it in the first,
\begin{equation}
Eu=E_cu-\frac{d}{dz}\left(\frac{P^2}{E-E_v}\frac{du}{dz}\right),
\qquad \frac{C}{m(E)}=\frac{P^2}{E-E_v}.
\end{equation}
So $m(E)$ is proportional to $E-E_v$. As further model inputs I take a GaAs gap of 1.52 eV and an AlAs valence edge 0.50 eV lower, and fix $P$ by the GaAs band-edge mass. Equation~\eqref{eq:level} with these masses gives $E_\Gamma=187.6$ meV at 3.5/3.5 nm, higher than before. The masses at this energy are
\begin{equation}
m_c=0.067\,\frac{1.52+0.188}{1.52}=0.075,\qquad
m_s=0.067\,\frac{2.02+0.188}{1.52}=0.097 .
\end{equation}
The heavier well mass lowers the level. The barrier mass, however, is smaller than 0.15, and $\kappa/m_s\propto m_s^{-1/2}$ makes the right side of Eq.~\eqref{eq:level} larger, which raises it. Here the second effect wins. Not all of it comes from the energy dependence: with one $P$ for both materials the mass at the AlAs $\Gamma$ edge is $0.067\,(2.02+1.00)/1.52=0.13$ rather than 0.15, so this comparison also changes an input. The crossover for 3.5 nm of AlAs moves from 3.41 to 3.62 nm.

Exciton binding shifts the crossover only through the difference between the type-I and type-II binding energies. Sharing one layer favours the type-I pair, but the $X_z$ electron is heavier in the layer plane, which favours the type-II pair. These effects compete, so the direction of the shift depends on the structure. I leave it out.

\subsection*{Why one monolayer changes the mixing}

Write the electron state as
\begin{equation}
\psi(z)=F_\Gamma(z)u_\Gamma(z)+F_X(z)u_X(z).
\end{equation}
The function $u_\Gamma$ repeats on every monolayer. The $X_z$ wavevector is $\pi/a$, so $u_X$ changes sign on every monolayer. I assume ideal interfaces on As planes, and an $X_z$ conduction state that is even about an As plane. With an As plane at $z=0$, its symmetry is that of $\cos(\pi z/a)$.

Let AlAs occupy $0<z<b=Na$. Each interface has a short-range potential that couples $u_\Gamma$ to $u_X$; call the strength at $z=0$ $\alpha$. In this scalar description the other interface is the mirror image under $z\to Na-z$. Under that operation $u_\Gamma$ is unchanged, while
\begin{equation}
\cos\frac{\pi(Na-z)}{a}
=\cos\left(N\pi-\frac{\pi z}{a}\right)
=(-1)^N\cos\frac{\pi z}{a}.
\end{equation}
The strength at $z=b$ is therefore $(-1)^N\alpha$, and the coupling acting on the envelopes is
\begin{equation}
W(z)=\alpha\left[\delta(z)+(-1)^N\delta(z-b)\right].
\end{equation}
In the real crystal a fourfold rotation combined with the reflection replaces the simple mirror.

At superlattice wavevector $q=0$ both ground envelopes are even about the AlAs centre. Let $F_\Gamma$ and $F_X$ now denote their values at an interface. Then
\begin{equation}
V=\int F_\Gamma(z)W(z)F_X(z)\,dz
=\alpha F_\Gamma F_X\left[1+(-1)^N\right].
\end{equation}
For even $N$ the two interfaces add, $V=2\alpha F_\Gamma F_X$. For odd $N$ they cancel. It is the AlAs layer that counts.

The GaAs number $M$ enters elsewhere. Over one period $u_X$ acquires $(-1)^{M+N}$. If $\psi$ acquires $e^{iqd}$, the $X$ envelope must acquire $e^{iqd}(-1)^{M+N}$. For odd $M+N$ at $q=0$ this selects the $\coth$ form of Eq.~\eqref{eq:level}. The envelope is still even about each AlAs centre, so the selection rule is unchanged. The energy effect is tiny: at 3.5/3.5 nm the two forms differ by about 0.001 meV for $X_z$.

If $u_X$ were even about cation planes, it would behave as $\sin(\pi z/a)$. Since $\sin(N\pi-x)=-(-1)^N\sin x$, the rule would be reversed. The assumed symmetry of the Bloch function is thus essential. So is the assumed shape of the valley: with a parabolic minimum exactly at $X$, the ground envelope has no node and lies well below the first odd one. If the band instead dipped on either side of $X$ by more than the confinement energy, the lowest $X_z$ levels would be a close pair of opposite parity, and one of the two could mix with $\Gamma$ for either parity of $N$. The $X_{x,y}$ valleys do not mix with $\Gamma$ at ideal interfaces, because they differ in in-plane wavevector, which such interfaces conserve.

\subsection*{Away from $q=0$}

Suppose tunnelling of $\Gamma$ through AlAs and of $X$ through GaAs is weak, so that the $X$ envelope keeps equal values at the two interfaces of an AlAs layer. The interface at $z=0$ then samples the $\Gamma$ state of the well on its left, and the one at $z=b$ samples the next well, whose amplitude has the extra factor $e^{iqd}$. Hence
\begin{equation}
|V(q)|=|\alpha F_\Gamma F_X|\,\left|1+(-1)^Ne^{iqd}\right|.
\end{equation}
Taking out $e^{iqd/2}$ leaves
\begin{equation}
|V(q)|=2|\alpha F_\Gamma F_X|\times
\begin{cases}
|\cos(qd/2)|,&N\text{ even},\\
|\sin(qd/2)|,&N\text{ odd}.
\end{cases}
\end{equation}
Odd $N$ does not abolish the coupling; it moves its maximum to the zone edge.

\subsection*{Size of the coupling}

The amplitudes follow from normalization over one period. Using $\cos^2x=(1+\cos2x)/2$ and $\cosh^2x=(1+\cosh2x)/2$,
\begin{equation}
A^2\left[\frac{\ell}{2}+\frac{\sin k\ell}{2k}\right]
+B^2\left[\frac{s}{2}+\frac{\sinh\kappa s}{2\kappa}\right]=1,
\qquad B=A\frac{\cos(k\ell/2)}{\cosh(\kappa s/2)}.
\end{equation}
The interface value is $A\cos(k\ell/2)$. In the $\coth$ case, $\sinh$ replaces $\cosh$ in $B$, and the second bracket becomes $\sinh(\kappa s)/(2\kappa)-s/2$.

Choose $\alpha=0.010$ eV\,nm as a model strength. For $M=N=12$ the levels practically coincide, with interface values 0.349 nm$^{-1/2}$ for $\Gamma$ and 0.183 nm$^{-1/2}$ for $X_z$. Thus
\begin{equation}
V=2\times0.010\times0.349\times0.183\ \mathrm{eV}=1.28\ \mathrm{meV}.
\end{equation}
Since $V$ is proportional to $\alpha$, this size is a consequence of the chosen strength; the even-odd rule is not.

\subsection*{The mixed states}

At $q=0$ the two ground states obey
\begin{equation}
\begin{pmatrix}E_\Gamma&V\\V&E_X\end{pmatrix}
\begin{pmatrix}c_\Gamma\\c_X\end{pmatrix}
=E\begin{pmatrix}c_\Gamma\\c_X\end{pmatrix}.
\end{equation}
The determinant condition $(E_\Gamma-E)(E_X-E)=V^2$ gives
\begin{equation}
E_\pm=\frac{E_\Gamma+E_X}{2}\pm\frac R2,\qquad
R=\sqrt{D^2+4V^2}.
\end{equation}
For the lower state, $E_--E_\Gamma=-(D+R)/2$, so the first row yields $c_X/c_\Gamma=-(D+R)/(2V)$. With $|c_\Gamma|^2+|c_X|^2=1$ and $4V^2=(R-D)(R+D)$,
\begin{equation}
|c_\Gamma|^2=\frac{4V^2}{4V^2+(R+D)^2}
=\frac{R-D}{(R-D)+(R+D)}
=\frac12\left(1-\frac DR\right).
\end{equation}
At $D=0$ the gap is $2|V|$ and the state is half $\Gamma$. Well inside type II, $D\gg|V|$, expansion of $R$ gives $|c_\Gamma|^2\simeq V^2/D^2$. If the $X$ component has no direct transition of its own, this fraction sets the strength of the phonon-free transition relative to a pure $\Gamma$ electron with the same hole overlap.

The table compares this formula with a calculation that keeps all envelope states of a grid. There I discretized both envelopes with 20 points per monolayer, put $\pm\alpha$ divided by the grid spacing on the interface points, and diagonalized the coupled matrix. Energies are in meV.
\begin{center}
\begin{tabular}{ccccccc}
$M$&$N$&$E_\Gamma$&$E_X$&$V$&$|c_\Gamma|^2$&grid\\
11&12&200.8&180.5&1.37&0.005&0.005\\
12&12&180.5&180.5&1.28&0.51&0.54\\
13&12&163.1&180.5&1.19&0.995&0.995\\
11&13&201.1&177.9&0&0&0.000\\
12&13&180.7&177.9&0&0&0.000\\
13&13&163.3&177.9&0&1&0.999
\end{tabular}
\end{center}
For $N=12$ and these inputs the change of type passes through a strongly mixed state at $M=12$, where calling the structure type I or type II has little meaning. This relies on the near-coincidence of the two levels. One monolayer of GaAs moves $E_\Gamma$ by nearly 20 meV, much more than $2V$, so with an AlAs $X_z$ edge 10 meV higher or lower no whole number $M$ would give strong mixing. For $N=13$ the lower state switches from almost pure $X$ to almost pure $\Gamma$ between $M=12$ and $M=13$. In the type-II case $M=11$, $N=12$, the small fraction is $(1.37/20.3)^2=0.005$, which is the borrowed direct strength.

The 0.999 in the last row is not a failure of the rule. An excited $X$ envelope that is odd about the AlAs centre has opposite values at the two interfaces. Its coupling contains $1-(-1)^N$ and is allowed for odd $N$. The rule forbids mixing between the two ground states, not between every pair of states.

Real interfaces weaken the contrast. If the AlAs thickness varies by one monolayer across the sample, the relative sign of the two interface terms varies with it. If the regions of constant thickness are wide enough to hold separate electron states, regions with and without ground-state mixing at $q=0$ coexist. If they are narrow, the electron spreads over both thicknesses and the coupling is averaged.
